Student: I want the lattice energy of a gate silicate MSiO₄. How can I use a Coulomb formula without choosing a radius for the silicate anion?

Lecturer: Use the volume. First the conventions. U is the positive energy, per mole of formula units, that takes static ions apart to infinite distance, with each complex anion kept intact. Vm is the volume of one formula unit and ν the number of ions in it. The charges are +z₊e and −z₋e, with z₊ and z₋ positive. The statement is

U = 2I · A (1 − ρ/r) / r, with r = (Vm/ν)^(1/3) and 2I = Σ nᵢzᵢ².

Here nᵢ counts the ions of kind i in the formula unit, A depends on the arrangement of the ions, and ρ is the range of the repulsion.

Student: Kapustinskii's form has ν z₊z₋ in that place. You have swapped a product for a sum of squares.

Lecturer: Neutrality permits it. With one kind of cation and one kind of anion, n₊z₊ = n₋z₋. Then

n₊z₊² + n₋z₋² = (n₋z₋)z₊ + (n₊z₊)z₋ = ν z₊z₋.

For an alkali sulfate M₂SO₄, counted as two M⁺ and one SO₄²⁻, the sum is 2 + 4 = 6 and the product is 3·1·2 = 6.

Student: That is bookkeeping. Show me an energy that obeys the formula.

Lecturer: Take eight ions on the corners of a cube of edge r, with charges +ze and −ze alternating along the edges. Each silicate anion is one point charge on its corner. Every ion then has three opposite charges at distance r, three like charges at √2 r and one opposite charge at √3 r. Its Coulomb sum is

μ = 3 − 3/√2 + 1/√3 = 1.4560.

Student: Multiply by eight ions and you count every pair twice.

Lecturer: Hence a factor 1/2. The cube has energy −4μz²e²/(4πε₀r). It holds four formula units, so each has −μz²e²/(4πε₀r). Since 2I = 2z², the molar Coulomb energy is

−2I · A/r, with A = μ N_A e²/(8πε₀) = 101.1 kJ nm/mol.

Student: Point charges alone would collapse.

Lecturer: So let each of the 12 edges carry a repulsion proportional to exp(−r/ρ). Keep the shape cubic and vary r alone. Per mole of formula units,

E(r) = −2I·A/r + b exp(−r/ρ).

Setting dE/dr = 0 gives b exp(−r/ρ) = 2I·Aρ/r². At that r the second derivative is 2I·A(1/ρ − 2/r)/r², which is positive for r > 2ρ, so the point is a minimum. Inserting the repulsion gives

U = −E = 2I·A(1 − ρ/r)/r.

The strength b has dropped out; the equilibrium distance carries its effect.

Student: You still have r, and a cluster of eight points has no volume.

Lecturer: I assign one by convention: each ion owns a cube of edge r centred on it. Two ions make a formula unit, so Vm = 2r³ and r = (Vm/2)^(1/3). An infinite rock-salt crystal gives the same relation, because its cubic cell of edge 2r holds four formula units: (2r)³/4 = 2r³.

Student: Then put in numbers.

Lecturer: For a model gate silicate I assume charges of ±4, that is M⁴⁺ and SiO₄⁴⁻, a volume Vm = 0.065 nm³ and a range ρ = 0.035 nm. Then 2I = 32 and r = 0.319 nm, which exceeds 2ρ. The result is U = 9030 kJ/mol. No ionic radius entered.

Student: I have also seen a straight line in Vm^(−1/3). Your formula has a 1/r² term, so it is no straight line.

Lecturer: Correct, but a tangent to the curve gives a line of that form. Write x = 1/r, so that U/2I = A(x − ρx²). Its tangent at a reference distance r₁ is A[(1 − 2ρ/r₁)x + ρ/r₁²]. With x = (ν/Vm)^(1/3) this becomes

U ≈ 2I (α Vm^(−1/3) + β),
α = A ν^(1/3) (1 − 2ρ/r₁),
β = Aρ/r₁².

With the silicate above as reference, α = 99.5 kJ nm/mol and β = 34.8 kJ/mol.

Student: A tangent can miss by any amount.

Lecturer: Here the miss has a closed form. Subtracting the curve from the tangent leaves

U(line) − U = 2I·Aρ(1/r − 1/r₁)².

The line therefore lies above the curve everywhere except at the reference. Take a second model silicate with a larger cation, an assumed volume of 0.080 nm³, and the same charges and ρ:

Closed form: 8495.6 kJ/mol
Tangent line: 8500.6 kJ/mol
Difference: 4.97 kJ/mol

For this pair the difference is less than a thousandth of U.

Student: Your eight ions are still not a crystal. What changes in the infinite one?

Lecturer: The Coulomb sum changes. In rock salt all ions again have equivalent surroundings apart from the sign of the charge, so μ is replaced by the Madelung constant M. Benson's series gives it as

M = 12π Σ sech²(½π√(m² + n²)) = 1.7476,

with m and n running over the positive odd integers. With the same nearest-neighbour form of repulsion, b is eliminated in the same way. Compare the two at the first volume:

Cube: A = 101.1 kJ nm/mol, U = 9030 kJ/mol
Crystal: A = 121.4 kJ nm/mol, U = 1.084 × 10⁴ kJ/mol

The ratio is M/μ = 1.200. The dependence on charge, volume and ρ is identical. For the crystal the tangent has α = 119 kJ nm/mol and β = 41.7 kJ/mol.

Student: For such high charges, could I use U = A·I·(2I/Vm)^(1/3) instead?

Lecturer: Test it on the model. At fixed volume and fixed ρ, our U grows as z². Your expression has I = z² outside the root and another z² inside it, so it grows as z^(8/3). Divided by the bare Coulomb term 2I·A/r, it gives z^(2/3)/2. For z = 4 that is 1.260. It would exceed the Coulomb energy, whereas the repulsion must lower U below it. For this model the count under the root has to be ν, not 2I.

Student: And the alkali sulfate? Your cube has equal numbers of cations and anions.

Lecturer: The replacement of ν z₊z₋ by 2I = 6 still holds, since it needed neutrality and two kinds of ion. The value of A does not follow from the cube. Using the rock-salt A together with r = (Vm/3)^(1/3) is a further premise. If you accept it, the tangent at the same r₁ and ρ keeps its β, while α grows by the factor (3/2)^(1/3) = 1.145, because ν has gone from 2 to 3. A line made for MX salts therefore needs a new α for M₂X salts, even when A, ρ and r₁ are shared.